# Magnetophonon resonance in GaAs: peak fields and the effective mass

## The problem

A lightly doped bulk GaAs crystal is held at 150 K in a magnetic field $B$ along $z$. Its conduction band is modelled as isotropic and parabolic, with mass $m=0.067\,m_e$. Longitudinal optical (LO) phonons have the energy $L=36$ meV whatever their wavevector. The electrons are nondegenerate and keep their spin when they scatter.

(a) At which fields is the scattering of electrons by LO phonons resonant, and how does it diverge there?

(b) Compute the first six of these fields.

(c) The resonances appear as maxima in the oscillating part of the transverse magnetoresistance. Synthetic peak positions were made by multiplying the fields of (b) by $1+s\varepsilon_N$, with $s=0.01$ and independent standard normal numbers $\varepsilon_N$. A 12 T magnet reaches five of them, numbered here by the order $N$ of the resonance:

| $N$ | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|
| $B$ (T) | 10.418 | 6.966 | 5.194 | 4.130 | 3.457 |

Forget the mass, keep $L$ and $s$, and recover $m$ with its standard error.

(d) Could the peaks have been numbered wrongly by one?

## Hints

1. In the field, only the motion along $z$ remains free. What is the density of states of a one-dimensional free particle at the bottom of its band?
2. Write the energy balance of a transition between two Landau levels, and ask when both the initial and the final electron can sit at the bottom of their levels.
3. For (c), find a combination of $N$ and $B$ that would be the same for all peaks without noise. What is its scatter?
4. For (d), see what happens to that combination when $N$ is replaced by $N\pm1$.

## Solution

### (a) The resonance condition

**Landau levels.** The electron has charge $-e$. With the vector potential $A_y=Bx$,
$$H=\frac{p_x^2}{2m}+\frac{(p_y+eBx)^2}{2m}+\frac{p_z^2}{2m}.$$
A plane wave in $y$ and $z$ replaces $p_y$ by $\hbar k_y$ and $p_z$ by $\hbar k_z$. The middle term becomes $\tfrac12 m\omega_c^2(x+x_0)^2$, with $\omega_c=eB/m$ and $x_0=\hbar k_y/eB$. This is a displaced oscillator, so
$$E=(n+\tfrac12)\hbar\omega_c+\frac{\hbar^2k_z^2}{2m},\qquad n=0,1,2,\dots$$
The spin energy, with a constant $g$ factor, cancels between initial and final states.

**Energy balance.** Let an electron in level $n$, with energy $x$ in its motion along $z$, absorb a phonon and go to level $n+N$. Its final energy along $z$ is
$$x'=x+\delta,\qquad \delta=L-N\hbar\omega_c .$$
The phonon supplies the change of momentum, at no cost in energy because $L$ does not depend on wavevector.

**Thermal average.** A one-dimensional density of states varies as the inverse square root of the energy. The initial electrons are therefore distributed as $e^{-x/kT}/\sqrt x$, and the final states contribute $1/\sqrt{x+\delta}$. With a smooth matrix element, taken as constant, the rate is proportional to
$$I(\delta)=\int_{\max(0,-\delta)}^\infty\frac{e^{-x/kT}}{\sqrt{x(x+\delta)}}\,dx .$$
For $\delta>0$ put $x=\tfrac{\delta}{2}(\cosh u-1)$. Then $x+\delta=\tfrac{\delta}{2}(\cosh u+1)$, the square root is $\tfrac{\delta}{2}\sinh u$, and this cancels the same factor in $dx$:
$$I(\delta)=e^{\delta/2kT}\int_0^\infty e^{-(\delta/2kT)\cosh u}\,du=e^{\delta/2kT}K_0\!\left(\frac{\delta}{2kT}\right),$$
where $K_0$ is the modified Bessel function. For $\delta<0$ put $x=|\delta|+y$. The integral becomes $e^{-|\delta|/kT}I(|\delta|)=e^{-|\delta|/2kT}K_0(|\delta|/2kT)$. Both cases are contained in
$$I(\delta)=e^{\delta/2kT}K_0\!\left(\frac{|\delta|}{2kT}\right).$$
For small argument $K_0(z)\approx-\ln z$ plus a constant, so the rate diverges logarithmically at $\delta=0$. At that point both inverse square roots are singular at the same $x$.

Emission gives the same fields. The reverse transition starts from an energy higher by $L$, so its Boltzmann weight carries $e^{-L/kT}$. Its phonon factor is $N_q+1$, where $N_q$ is the phonon occupation, and $(N_q+1)e^{-L/kT}=N_q$. The averaged emission and absorption rates are equal.

Setting $\delta=0$ gives $L=N\hbar eB/m$, hence
$$\boxed{B_N=\frac{mL}{\hbar eN}}\qquad(L\text{ in joules}).$$
Temperature does not enter the position in this model, except through any change of $m$ and $L$ themselves. It does control the strength: at 150 K, $kT=12.93$ meV and $N_q=0.066$, and on cooling $N_q$ falls roughly as $e^{-L/kT}$.

**Why the resistance shows it.** When $\omega_c\tau\gg1$, with $\tau$ the scattering time, an electron moves along the electric field by hops of its orbit centre, one hop per collision. The conductivity $\sigma_{xx}$ is then proportional to the scattering rate times the mean square hop. Since $\sigma_{xx}$ is small beside the Hall conductivity $\sigma_{xy}$, inversion of the conductivity tensor gives $\rho_{xx}\approx\sigma_{xx}/\sigma_{xy}^2$, and a sharp maximum of the rate appears as a maximum of $\rho_{xx}$ at nearly the same field. For a mobility of 30 000 cm²/Vs, $\omega_c\tau=\mu B$ is 10.4 at the lowest field used, $B_6$.

### (b) The fields

With $L/e=0.0360$ V,
$$B_1=\frac{0.067\times9.109\times10^{-31}\ \text{kg}\times0.0360\ \text{V}}{1.0546\times10^{-34}\ \text{J s}}=20.83\ \text{T},$$
and the others follow on division by $N$:

| $N$ | 1 | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|---|
| $B_N$ (T) | 20.83 | 10.42 | 6.94 | 5.21 | 4.17 | 3.47 |
| $\hbar\omega_c$ (meV) | 36.0 | 18.0 | 12.0 | 9.0 | 7.2 | 6.0 |

The fields crowd together as $1/N$, so the peaks are equally spaced in $1/B$. The series ends in practice where $\hbar\omega_c$ is no longer large compared with the level broadening.

### (c) The mass

**What the noise does.** Near a peak, $\delta=L-N\hbar eB/m$ changes by $d\delta=-L\,dB/B_N$. An energy width $\Gamma$ therefore gives the relative field width $\Gamma/L$, the same for every $N$. For $\Gamma=1$ meV it is 2.8 %. If each peak can be located to a fixed fraction of its width, the relative error is also the same for all, which is the noise model of the problem.

**The best combination.** The products
$$P_N=NB_N^{\rm meas}=B_1(1+s\varepsilon_N)$$
all have mean $B_1$ and standard deviation $sB_1$. A linear estimate $\sum a_NP_N$ is unbiased if $\sum a_N=1$, and its variance is $s^2B_1^2\sum a_N^2$. For $K$ peaks,
$$\sum a_N^2=\sum\left(a_N-\frac1K\right)^2+\frac1K ,$$
because the cross term is $-\tfrac2K\sum a_N+\tfrac2K=0$. The minimum is at $a_N=1/K$, the plain average:
$$\hat m=\frac{\hbar e}{L}\,\frac1K\sum_N NB_N^{\rm meas},\qquad \frac{\sigma_m}{m}=\frac{s}{\sqrt K}.$$

**Numbers.** From the unrounded fields the products are 20.835, 20.897, 20.778, 20.649 and 20.740 T, with mean 20.780 T. Then
$$\hat m=\frac{1.0546\times10^{-34}\times20.780}{0.0360}\ \text{kg}=6.087\times10^{-32}\ \text{kg}=0.0668\,m_e .$$
The relative standard error is $0.01/\sqrt5=0.447$ %, so
$$\boxed{\hat m=(0.0668\pm0.0003)\,m_e}.$$
The mass used to make the data, 0.067, lies 0.6 standard errors away.

If $s$ were unknown, it would have to come from the scatter of the five products. That gives a standard error of $0.00014\,m_e$, and with the Student factor 2.776 for four degrees of freedom a 95 % interval of $\pm0.0004\,m_e$. The scatter happens to be about half of what $s=0.01$ predicts. Five peaks determine a standard deviation poorly, so the known $s$ is the better basis here.

The fields determine the product $mL$ and nothing finer. An error of 0.3 meV in $L$ changes the mass by 0.83 % in the opposite direction, more than the statistical error, and further peaks do not reduce it.

### (d) The numbering

If every label is wrong by $j$, the products become
$$(N+j)B_N=B_1\left(1+\frac jN\right),$$
which is no longer constant. A suitable measure is
$$\chi^2=\sum_N\left(\frac{P_N-\bar P}{s\bar P}\right)^2,$$
with $\bar P$ the mean product and $K-1=4$ degrees of freedom. Correct numbering should exceed 18.5 in one case out of a thousand.

| $j$ | $\hat m/m_e$ | $\chi^2$ |
|---|---|---|
| $-1$ | 0.047 | 1365 |
| 0 | 0.0668 | 0.8 |
| $+1$ | 0.086 | 452 |

Both shifted numberings are excluded. The test weakens when only high orders are seen, since $j/N$ then varies little from peak to peak and can hide in the noise.

## Variation 1: a nonparabolic band

*The electron gains 36 meV in a band whose gap is $E_g=1.5$ eV. How far does the band's departure from a parabola mislead the inversion?*

Take one s-like conduction state coupled to three p-like valence states, without spin-orbit coupling or remote bands, and neglect the free-electron kinetic energy $\pi^2/2m_e$ beside the effect of the coupling. Measure $E$ from the conduction edge, and let $\pi_i$ be the kinetic momentum components. The amplitudes obey
$$E\psi=P\sum_i\pi_i\phi_i,\qquad (E+E_g)\phi_i=P\pi_i\psi .$$
Eliminating $\phi_i$ gives $E(E+E_g)\psi=P^2\pi^2\psi$. The choice $P^2=E_g/2m$ makes $m$ the band-edge mass. At $k_z=0$, with $w=\hbar eB/m$,
$$E_n+\frac{E_n^2}{E_g}=(n+\tfrac12)w .$$
Resonance from the lowest level requires $E_N=E_0+L$. Subtracting the equation for $E_0$ from that for $E_N$ gives
$$Nw=L+\frac{2E_0L+L^2}{E_g}.$$
The quadratic for $E_0$ has the solution $2E_0/E_g=S-1$, with $S=\sqrt{1+2w/E_g}$. With $\lambda=L/E_g=0.024$ this becomes $Nw/L=\lambda+S$. The parabolic formula would assign the apparent mass $m_{\rm app}=\hbar eNB/L$, so $m_{\rm app}/m=Nw/L$ as well. To find $S$, insert $w=E_g(S^2-1)/2$:
$$S^2-\frac{2\lambda}{N}S-1-\frac{2\lambda^2}{N}=0,$$
$$\frac{m_{\rm app}}{m}=\lambda+\frac{\lambda+\sqrt{N^2+(2N+1)\lambda^2}}{N}\approx1+\lambda\left(1+\frac1N\right).$$
The ratio falls from 1.036 at $N=2$ to 1.028 at $N=6$. Peaks generated from this band with the same noise as before give an apparent mass of $0.0689\,m_e$. Dividing each single-peak mass by its own ratio before averaging restores $0.0668\,m_e$. The bias of $0.0021\,m_e$ is seven standard errors. The scatter hardly reveals it, because the ratio varies by only 0.8 % over the five peaks, less than the noise of one.

Electrons starting in level $n$ see a larger ratio. Their $S$ is $\sqrt{1+4(n+\frac12)w/E_g}$, which adds about $2nw/E_g\approx2n\lambda/N$. With the thermal mean of $n$ at 150 K this is 0.8 % at $N=2$ and 1.4 % at $N=6$. A correction for $n=0$ alone thus leaves the mass about 1 % too high, by this estimate.

## Variation 2: a straight line in $1/B$

*Suppose $1/B$ is plotted against $N$ and fitted by an unweighted line through the origin. What is lost?*

The ordinates are $y_N=1/B_N^{\rm meas}\approx(N/B_1)(1-s\varepsilon_N)$ to first order in $s$. The least-squares slope is
$$\frac{\sum Ny_N}{\sum N^2}\approx\frac1{B_1}\left(1-s\,\frac{\sum N^2\varepsilon_N}{\sum N^2}\right),$$
so the relative standard error is $s\sqrt{\sum N^4}/\sum N^2$. For $N=2$ to 6 the sums are $\sum N^2=90$ and $\sum N^4=2274$, which gives 0.530 % against 0.447 % for the average of products. In 40 000 synthetic data sets the two errors were 0.529 % and 0.447 %. The line gives most weight to high orders, where the absolute error of $1/B$ is largest. On the data of (c) it yields $0.0667\,m_e$, which agrees within the error.

The best weights depend on the noise. If instead every field had the same absolute error, $P_N$ would have an error proportional to $N$, and the products should be averaged with weights $1/N^2$.

## How close this is to real GaAs

The mass, phonon energy, gap and permittivities used here are model inputs of the size typical for GaAs. The density of $10^{15}$ cm⁻³ and the mobility describe fairly pure material, and the 1 meV broadening is a chosen value. Nonparabolicity biases the mass by about 3 % for transitions from the lowest level and by about 4 % once the thermally occupied levels at 150 K are included; spin-orbit coupling, remote bands and the free-electron kinetic energy, left out of Variation 1, alter its coefficient.

**Polaron dressing.** The electron also carries a lattice polarization. Let $\kappa$ be its wavevector in units of $\sqrt{2mL}/\hbar$, and $\alpha$ the Fröhlich coupling constant. Second-order perturbation theory at zero field gives
$$\frac{\Delta E}{L}=-\frac{\alpha}{\pi}\int_{-1}^{1}\!d\mu\int_0^\infty\!\frac{dq}{1+q^2-2\kappa q\mu}=-\alpha\,\frac{\arcsin\kappa}{\kappa}\approx-\alpha\left(1+\frac{\kappa^2}{6}\right).$$
The $q$ integral is done by pairing $\mu$ with $-\mu$, which extends it over the whole axis and gives $\pi/\sqrt{1-\kappa^2\mu^2}$, to be halved. Added to the kinetic energy $L\kappa^2$, the shift turns $m$ into $m/(1-\alpha/6)$. The coupling constant is
$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2L}}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)\qquad(L\text{ in joules}),$$
where $\epsilon_\infty$ and $\epsilon_s$ are the high-frequency and static relative permittivities. With the model inputs $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$, $\alpha=0.072$ and the mass rises by 1.2 %. This is the change of mass at the band bottom and indicates an order of magnitude only. The final electron of the resonance lies about $L$ above the initial one, at $\kappa\approx1$, where the expansion in $\kappa$ fails: the zero-field formula gives there a shift larger than at $\kappa=0$ by $\alpha(\pi/2-1)L$, about 4 % of $L$. In the field the shift depends on $N$, and at resonance the levels coupled by the phonon coincide, so the perturbation series needs more care.

**Broadening and background.** To size these, smooth $I(\delta)$ with a Gaussian of standard deviation 1 meV, sum it over all pairs of levels with normalized thermal weights, and multiply by the degeneracy of the final level, which is proportional to $B$. The maxima of this rate move up by 0.04 to 0.06 %, which is negligible here. If the signal keeps a further, unremoved smooth factor $B$, however, the $N=4$ maximum moves up by 1.0 %, twice the statistical error of the mass. The factor $B$ displaces the maximum only because the peak is broadened; a sharp logarithmic singularity would stay at $B_4$. Background removal therefore matters more as the peaks widen.

**Carrier density.** The lowest state is occupied with probability 0.0035 at $B_2$, rising to 0.0052 at $B_6$, so Boltzmann statistics hold over the whole range. Coupling to plasmons of 1.4 meV raises the zero-field LO energy by less than 0.08 %.

In these estimates the band model changes the mass by about 4 % (3 % from the lowest level and 1 % more from thermally occupied levels), while an error of 0.3 meV in $L$ would change it by 0.8 %. Both exceed the 0.4 % statistical error of the five peaks. The polaron correction is about 1 % at the band bottom; its value at resonance is not determined here. The numerical output lists the individual values.

## Computed values

```
input mass 0.067 m_e; LO energy 36.0 meV
band gap 1.50 eV; temperature 150 K
density 1.0e+15 cm^-3; mobility 30000 cm2/Vs
permittivities: high-frequency 10.9, static 12.9
broadening (std) 1.0 meV; peak noise 1.0 %
kT 12.93 meV; LO phonon occupation 0.0658
cyclotron energy per tesla 1.7279 meV/T
N=1: B_N 20.835 T, quantum 36.00 meV
N=2: B_N 10.417 T, quantum 18.00 meV
N=3: B_N 6.945 T, quantum 12.00 meV
N=4: B_N 5.209 T, quantum 9.00 meV
N=5: B_N 4.167 T, quantum 7.20 meV
N=6: B_N 3.472 T, quantum 6.00 meV
noisy peak N=2: B 10.418 T, N*B 20.835 T
noisy peak N=3: B 6.966 T, N*B 20.897 T
noisy peak N=4: B 5.194 T, N*B 20.778 T
noisy peak N=5: B 4.130 T, N*B 20.649 T
noisy peak N=6: B 3.457 T, N*B 20.740 T
mean N*B 20.780 T
recovered mass 0.06682 m_e = 6.0872e-32 kg
standard error, known noise 0.00030 m_e
standard error, from scatter 0.00014 m_e
95 % Student factor 2.776, half-width 0.00038 m_e
mass from 1/B line fit 0.06670 m_e
mean: rel. error 0.447 %, Monte Carlo 0.447 %
line: rel. error 0.530 %, Monte Carlo 0.529 %
label offset -1: mass 0.04742 m_e, chi2 1364.93
label offset +0: mass 0.06682 m_e, chi2 0.82
label offset +1: mass 0.08622 m_e, chi2 452.07
chi2 limit, 99.9 %, 4 degrees of freedom: 18.47
N=2: nonparabolic ratio 1.0364, thermal extra 0.79 %
N=3: nonparabolic ratio 1.0322, thermal extra 1.05 %
N=4: nonparabolic ratio 1.0302, thermal extra 1.19 %
N=5: nonparabolic ratio 1.0289, thermal extra 1.29 %
N=6: nonparabolic ratio 1.0281, thermal extra 1.35 %
nonparabolic data: apparent mass 0.06891 m_e
nonparabolic data: corrected mass 0.06682 m_e
N=2: broadening shift of peak +0.040 %
N=3: broadening shift of peak +0.048 %
N=4: broadening shift of peak +0.054 %
N=5: broadening shift of peak +0.058 %
N=6: broadening shift of peak +0.062 %
largest change on halving grid 0.00010 %
N=4 shift with unremoved factor B +1.00 %
low-field rate / zero-field rate 0.99995 (1 meV quantum)
polaron alpha 0.0716; mass change 1.21 %
LO energy error 0.3 meV: mass error 0.83 %
lowest-state occupation at B_2 0.00351
plasmon 1.37 meV; LO shift below 0.073 %
mobility*B at B_6 10.4; hbar/tau 0.576 meV
```
